Tunnelling exponents for a half-gap Schottky barrier: parabolic and Franz dispersions

**Problem**

A metal contact injects carriers into a thin semiconductor channel. Interface states are assumed to hold the Fermi level of the contact at the middle of the channel's band gap Eg, so the barrier height is φ = Eg/2. Inside the channel the barrier falls linearly to zero in a uniform field. Let F > 0 be the force on the carrier, x the distance from the contact, and ε the depth of the carrier's energy inside the gap, measured from the edge of the band it enters. Two relations between ε and the decay constant κ of the wave are to be compared:

parabolic: κ² = 2mε

Franz: 1/κ² = 1/(2mε) + 1/[2m(Eg − ε)]

Both use the same band-edge mass m, and in the Franz form the two bands have equal masses. Atomic units (ħ = electron mass = elementary charge = 1) are used in the algebra. Incidence is normal, and the image force is at first left out.

(a) Show that the Franz relation follows from a symmetric two-band Hamiltonian, and that m is its band-edge mass.

(b) Find the WKB exponent S, defined by transmission ∼ exp(−S), for both relations, and their ratio.

(c) Extend the ratio to any barrier height φ = bEg with 0 < b ≤ 1. Discuss small b and b = 1.

(d) Someone who knows φ and F extracts a mass from the Franz exponent with the parabolic formula. What mass is found?

(e) Evaluate the results for hole injection into a thin tellurium film with the rough values Eg = 0.40 eV, m = 0.10 electron masses, field 0.30 MV/cm and temperature 77 K. Estimate what the model neglects.

**Solution**

**(a) The dispersion in the gap**

Measure the energy E from midgap, write Eg = 2Δ, and take the Hamiltonian with diagonal elements Δ and −Δ and off-diagonal elements vk. Its eigenvalues satisfy (Δ − E)(−Δ − E) − v²k² = 0, that is

E² = Δ² + v²k².

Near the upper edge, E ≈ Δ + v²k²/(2Δ). Comparison with Δ + k²/(2m) gives m = Δ/v². The lower band has the same curvature with opposite sign, so holes are the mirror image of electrons and one calculation serves for both.

In the gap the wave decays. Put k = iκ and E = Δ − ε:

v²κ² = Δ² − (Δ − ε)² = ε(2Δ − ε) = ε(Eg − ε).

Since 1/v² = m/Δ = 2m/Eg,

κ² = 2mε(1 − ε/Eg).

Adding the two fractions in the Franz relation gives 1/κ² = Eg/[2mε(Eg − ε)], which is the same result. Relative to the parabolic form, κ is reduced by the factor √(1 − ε/Eg). This is close to 1 near the band edge and equals 1/√2 at midgap. The second band pulls κ back towards zero at its own edge, whereas the parabolic form knows nothing of that edge.

**(b) The exponents at half the gap**

The WKB amplitude falls as exp(−∫κ dx). The probability is its square, so

S = 2 ∫ κ dx, taken from x = 0 to x = w = φ/F.

Along the barrier ε = φ − Fx, hence dx = −dε/F. The limits x = 0 and x = w become ε = φ and ε = 0; reversing them absorbs the minus sign:

S = (2/F) ∫₀^φ κ(ε) dε.

For the parabolic relation,

S_P = (2/F) √(2m) · (2/3) φ^(3/2) = (4/3) √(2m) φ^(3/2)/F.

With φ = Eg/2 we have φ^(3/2) = Eg^(3/2)/(2√2), so

S_P = (√2/3) √(2m) Eg^(3/2)/F.

For the Franz relation set ε = Eg u. Then √[ε(1 − ε/Eg)] dε = Eg^(3/2) √[u(1 − u)] du, and

S_F = (2/F) √(2m) Eg^(3/2) I(b), I(b) = ∫₀^b √[u(1 − u)] du,

with b = 1/2 here. Substitute u = sin²θ, so that √[u(1 − u)] = sinθ cosθ and du = 2 sinθ cosθ dθ. With θ_b = arcsin√b,

I(b) = 2 ∫ sin²θ cos²θ dθ = (1/2) ∫ sin²2θ dθ = (1/4) ∫ (1 − cos4θ) dθ = θ_b/4 − (sin4θ_b)/16.

Now sin4θ = 2 sin2θ cos2θ, with sin2θ_b = 2√[b(1 − b)] and cos2θ_b = 1 − 2b. Therefore

I(b) = {arcsin√b − (1 − 2b)√[b(1 − b)]}/4.

At b = 1/2 the second term vanishes and arcsin√(1/2) = π/4, so I = π/16 and

S_F = (π/8) √(2m) Eg^(3/2)/F.

The ratio is

S_F/S_P = (π/8)·(3/√2) = 3π√2/16 ≈ 0.833.

The mass, the gap and the field all cancel. The ratio belongs to the exponents; the currents differ by an exponential factor that grows as the field is reduced, and also by prefactors that S does not contain.

**(c) Other barrier heights**

For φ = bEg the parabolic exponent is (4/3)√(2m) b^(3/2) Eg^(3/2)/F. Dividing,

R(b) = S_F/S_P = (3/2) b^(−3/2) I(b).

For small b, expand √[u(1 − u)] ≈ √u (1 − u/2). Then I ≈ (2/3)b^(3/2) − (1/5)b^(5/2), and

R(b) ≈ 1 − 3b/10.

The two models agree for a barrier that is shallow compared with the gap. At b = 0.25 the full formula gives 0.921, at b = 0.75 it gives 0.730.

At b = 1 the carrier starts at the edge of the other band and crosses the whole gap. Here I(1) = π/8, so R = 3π/16 ≈ 0.589. The Franz exponent is then twice its half-gap value, because κ is symmetric about midgap. This is the exponent for interband tunnelling in the same field. For b > 1/2 the other type of carrier has the smaller barrier, Eg − φ. The present field drives that type towards the contact, so it is not injected here, but it can enter at an opposite contact of the same kind, or at this one if the field is reversed.

**(d) The apparent mass**

At fixed φ and F, S_P is proportional to √m. Equating the parabolic formula with mass m* to S_F gives √(m*/m) = R(1/2), hence

m* = (9π²/128) m ≈ 0.694 m.

The fitted mass is about 31 % below the band-edge mass, although the band edge itself has not changed.

**(e) A thin tellurium film**

*Exponents.* The barrier is φ = 0.20 eV. A field of 0.30 MV/cm is 0.0030 V/Å, so the width is

w = 0.20/0.0030 = 66.7 Å = 6.67 nm.

At the contact the parabolic decay constant is κ_P = √(2mφ), which gives 1/κ_P = 13.80 Å after conversion from atomic units. The Franz value is longer by √2: 1/κ_F = 19.52 Å. These are also the amplitude decay lengths that the two models give to interface states at midgap.

In terms of these constants S_P = (4/3)κ_P w. For the Franz form κ_F = √(2m)√Eg/2 and w = Eg/(2F), so S_F = (π/2)κ_F w. Thus

S_P = (4/3)(66.7/13.80) = 6.44

S_F = (π/2)(66.7/19.52) = 5.37

The factors exp(−S) are 1.6 × 10⁻³ and 4.7 × 10⁻³. A 17 % reduction of the exponent raises the exponential factor 2.9 times. The apparent mass of part (d) is 0.069 electron masses.

*Is WKB good enough?* Away from the turning point it needs |d(1/κ)/dx| ≪ 1. For the parabolic form at the contact this quantity is mF/κ_P³ = 1/(2κ_P w) ≈ 0.10. A stronger check is to solve the wave equations numerically. For the two-band case, with e the energy above midgap,

−iv dψ₂/dx = (e − Δ)ψ₁, −iv dψ₁/dx = (e + Δ)ψ₂.

In the channel e = Fx, rising from 0 through the band edge at Δ to 3Δ and constant thereafter; the contact is a region with e = 3Δ. The parabolic case is a Schrödinger equation with kinetic energy 2φ on both sides. If the prefactor of the transmission T is independent of field, −ln T must grow by 4S − 2S = 2S between half and one quarter of the example's field. The solutions give 12.88 (parabolic) and 10.74 (two-band), against WKB values 12.88 and 10.73. Their ratio is 0.834. This confirms the exponents at fields below the example's, where WKB is more accurate; it does not test the prefactor.

*Image force.* With relative permittivity ε_r the barrier becomes φ − Fx − 1/(4ε_r x). The sum Fx + 1/(4ε_r x) is smallest when its terms are equal, so the top is lowered by √(F/ε_r). For ε_r = 30 this is 0.038 eV. If both band edges shift together, so that the gap stays fixed, numerical integration between the new turning points gives S_P = 6.07, S_F = 5.17 and a ratio of 0.85. For ε_r = 10 the lowering is 0.066 eV and the ratio 0.87. The exponents themselves fall by 4 to 15 % of their triangular values. If the image force instead moves the two edges towards each other, the ratios are 0.84 and 0.85 when m is held fixed in the Franz relation. If v is held fixed instead, so that the Franz mass falls with the local gap while the parabolic mass stays at m, they are 0.82 and 0.80.

*Depletion charge.* A uniform charge density N adds 2πNx²/ε_r to the barrier. With N = 10¹⁸ cm⁻³, ε_r = 30 and the field at the contact held fixed, the field drops by 14 % across the barrier. The exponents rise to 6.83 and 5.71, with ratio 0.836. With this doping, the chosen contact field requires a total band bending of about 0.75 eV over some 500 Å. That is more than the barrier and the gap, so the example describes a contact under considerable reverse bias, where impact ionisation, not included here, may also matter. Both this estimate and the previous one use bulk electrostatics, a rough guide for a film 50 Å thick.

*Masses.* If the other band has mass m′, the second term of the Franz relation becomes 1/[2m′(Eg − ε)]. A large m′ removes that term and restores the parabolic form. With m fixed, numerical integration gives a ratio of 0.90 for m′ = 2m and 0.74 for m′ = m/2. Doubling both masses, as a rough allowance for a heavier transport direction, leaves the ratio unchanged but raises S_F to 7.59.

*Temperature.* A carrier at energy E above the Fermi level sees the height φ − E. Integrating the Franz factor exp(−S) over energy with the Fermi function, and setting transmission to 1 above the barrier, gives, for normal incidence, 1.09 times the zero-temperature emission at 77 K and 3.9 times at 300 K. The room-temperature figure is rough, because exp(−S) is inaccurate near the top of the barrier: the two-band wave equations, with the contact used above, give about 3.6. At room temperature the exponent at the Fermi level no longer describes the injection by itself.

*Interband tunnelling and filling.* If the field stays uniform over Eg/F = 133 Å, carriers can cross the whole gap with exponent 10.73 and factor 2.2 × 10⁻⁵, small beside 4.7 × 10⁻³. The depletion charge above weakens the field along the way and raises this exponent to about 12.7. The doping above gives a sheet density n = 5 × 10¹¹ cm⁻². With an assumed valley-spin degeneracy g = 2, the zero-temperature Fermi energy 2πn/(gm) is 0.012 eV, compared with a thermal energy of 0.0066 eV at 77 K. The film is thus mildly degenerate, and the bias must bring the carriers in above these filled states.

*The real material.* The gap, mass, permittivity of 30 and doping are rough values in the range of tellurium, whose gap widens in thin films. The gap and mass used here must be read as effective values for the film: with a mass of 0.10 across a 50 Å film, a parabolic hard-wall estimate shifts each band edge by about 0.15 eV, which is not small beside the gap. The exponents are therefore an illustration, not a prediction for a particular film. The half-gap barrier is a chosen case: tellurium channels usually conduct by holes, which suggests a Fermi level nearer the valence band. A hole barrier of one quarter of the gap would give the ratio 0.92 instead of 0.83. Tellurium's valence-band top is also more complicated than this two-band model. Among the changes estimated here at fixed barrier height, unequal masses move the ratio most, while room temperature most directly limits the use of a single exponent for the current.
